# The single-flip nucleation barrier of a square-lattice Ising ferroelectric: test program

```python
"""
Result under test: the square-lattice Ising ferroelectric
    H = -J sum_<ij> s_i s_j - h sum_i s_i ,  s = +1 or -1,
started all down with h > 0, has the single-flip nucleation barrier
    Gamma = 8 J lc - 2 h (lc^2 - lc + 1),  lc = ceil(2 J / h),
which is 16.4 J for J = 1, h = 0.6.
Symbols: n = number of up spins, walls = number of broken bonds,
T = temperature in units of J (k_B = 1). Energies are relative to all down.
Time unit: each spin is offered one flip per unit time (Metropolis rates).
"""
import math
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

J, h = 1.0, 0.6


def barrier_formula(field):
    lc = math.ceil(2 * J / field)
    return 8 * J * lc - 2 * field * (lc * lc - lc + 1)


def hamiltonian(s, field):
    bonds = np.sum(s * np.roll(s, 1, 0)) + np.sum(s * np.roll(s, 1, 1))
    return -J * bonds - field * np.sum(s)


def droplet_energy(up, field):
    s = np.where(up, 1, -1)
    return hamiltonian(s, field) - hamiltonian(-np.ones_like(s), field)


# Exact minimum of walls at fixed n over ALL configurations of an 8x8 torus.
# best[first row, current row, n] is the least wall count so far.
L, NMAX = 8, 24
rows = np.arange(2 ** L)
row_up = np.array([bin(r).count("1") for r in rows])
rotated = ((rows << 1) | (rows >> (L - 1))) & (2 ** L - 1)
row_walls = row_up[rows ^ rotated]


def cross_row_boundary(table):
    # minimum over the previous row, one wall for each differing spin
    for k in range(L):
        table = np.minimum(table, table[:, rows ^ (1 << k), :] + 1)
    return table


best = np.full((2 ** L, 2 ** L, NMAX + 1), 5000, dtype=np.int16)
best[rows, rows, row_up] = row_walls
for _ in range(L - 1):
    moved = cross_row_boundary(best)
    best = np.full_like(moved, 5000)
    for r in rows:
        m = row_up[r]
        best[:, r, m:] = moved[:, r, :NMAX + 1 - m] + row_walls[r]
closed = cross_row_boundary(best)
min_walls = closed[rows, rows, :].min(axis=0).astype(int)
for n in range(1, 17):
    assert min_walls[n] == 2 * math.ceil(2 * math.sqrt(n))


# Explicit growth path through squares and near-squares to the all-up state.
def growth_path(field):
    up = np.zeros((L, L), dtype=bool)
    energies = [0.0]
    for l in range(L):
        cells = [(i, l) for i in range(l)] + [(l, j) for j in range(l + 1)]
        for cell in cells:
            up[cell] = True
            energies.append(droplet_energy(up, field))
    assert up.all()
    return np.array(energies)


counts = np.arange(NMAX + 1)
for field in (0.55, 0.6, 0.75, 0.9, 1.3, 1.7):
    lower_bound = np.max(2 * J * min_walls - 2 * field * counts)
    upper_bound = np.max(growth_path(field))
    assert abs(lower_bound - upper_bound) < 1e-9
    assert abs(lower_bound - barrier_formula(field)) < 1e-9

path = growth_path(h)
lowest = 2 * J * min_walls - 2 * h * counts
assert np.allclose(path[:17], lowest[:17])
n_crit = int(np.argmax(path))
gamma = path[n_crit]
lc = math.ceil(2 * J / h)
assert n_crit == lc * (lc - 1) + 1 and abs(gamma - 16.4) < 1e-9

print("J =", J, " h =", h, "(units of J)")
print(f"2J/h = {2*J/h:.4f}, critical length lc = {lc} sites")
print(f"field range with this lc: {2*J/lc:.4f} to {2*J/(lc-1):.4f} J")
print("n, least walls, lowest energy (J):")
for n in range(1, 18):
    print(f"  {n:2d}  {min_walls[n]:2d}  {lowest[n]:.2f}")
print(f"critical droplet: n = {n_crit}, walls = {min_walls[n_crit]}")
print(f"barrier Gamma = {gamma:.4f} J")

# Cost of removing one side or starting a new row on an l x l square.
print("square side, removal cost (J), new-row cost (J):")
for l in range(2, 6):
    up = np.zeros((10, 10), dtype=bool)
    up[:l, :l] = True
    start = droplet_energy(up, h)
    grown = up.copy()
    grown[0, l] = True
    grow_cost = droplet_energy(grown, h) - start
    climb = []
    for i in range(l):
        up[i, l - 1] = False
        climb.append(droplet_energy(up, h) - start)
    shrink_cost = max(climb)
    assert abs(shrink_cost - 2 * h * (l - 1)) < 1e-9
    assert abs(grow_cost - (4 * J - 2 * h)) < 1e-9
    assert (grow_cost < shrink_cost) == (l >= lc)
    print(f"  {l}  {shrink_cost:.2f}  {grow_cost:.2f}")

side = np.linspace(0, 8, 80001)
continuum = np.max(8 * J * side - 2 * h * side ** 2)
assert abs(continuum - 8 * J ** 2 / h) < 1e-6
print(f"continuous square droplet barrier = {continuum:.4f} J")

# All 65536 states of a 4x4 cell with frozen down surroundings.
states = np.arange(2 ** 16)
bits = (states[:, None] >> np.arange(16)) & 1
padded = np.pad(bits.reshape(-1, 4, 4), ((0, 0), (1, 1), (1, 1)))
walls = (np.abs(np.diff(padded, axis=1)).sum(axis=(1, 2))
         + np.abs(np.diff(padded, axis=2)).sum(axis=(1, 2)))
energy = 2 * J * walls - 2 * h * bits.sum(axis=1)
assert energy.min() > -1e-12


def linked_below(ceiling):
    allowed = energy <= ceiling
    first, second = [], []
    for k in range(16):
        other = states ^ (1 << k)
        keep = allowed & allowed[other]
        first.append(states[keep])
        second.append(other[keep])
    a, b = np.concatenate(first), np.concatenate(second)
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(2 ** 16, 2 ** 16))
    label = connected_components(graph, directed=False)[1]
    return label[0] == label[-1]


assert linked_below(gamma + 1e-6) and not linked_below(gamma - 1e-6)
print("4x4 cell: empty and full join at Gamma, not below it: True")

# Symmetry classes of the cell under the eight operations of the square.
canonical = states.copy()
grid = np.arange(16).reshape(4, 4)
for quarter in range(4):
    for image in (np.rot90(grid, quarter), np.rot90(grid, quarter).T):
        canonical = np.minimum(canonical, bits[:, image.ravel()]
                               @ (1 << np.arange(16)))


def network(T, cutoff):
    """Class conductances and weights; index 0 = empty, 1 = full."""
    allowed = energy <= cutoff
    classes = np.unique(canonical[allowed])
    inner = classes[(classes != 0) & (classes != 2 ** 16 - 1)]
    inner = inner[np.argsort(energy[inner], kind="stable")]
    order = np.concatenate(([0, 2 ** 16 - 1], inner))
    index = np.full(2 ** 16, -1)
    index[order] = np.arange(len(order))
    node = index[canonical]
    C = np.zeros((len(order), len(order)))
    for k in range(16):
        other = states ^ (1 << k)
        keep = allowed & allowed[other]
        top = np.maximum(energy[keep], energy[other[keep]])
        np.add.at(C, (node[keep], node[other[keep]]), np.exp(-top / T))
    weight = np.bincount(node[allowed], np.exp(-energy[allowed] / T),
                         minlength=len(order))
    return C, weight


def log_conductance(T, cutoff):
    # remove nodes one at a time; only additions, so no cancellation
    C, weight = network(T, cutoff)
    for k in range(len(C) - 1, 1, -1):
        link = C[k, :k].copy()
        total = link.sum()
        if total > 0:
            C[:k, :k] += np.outer(link, link / total)
            C[np.arange(k), np.arange(k)] = 0.0
    return math.log(C[0, 1]), weight.sum(), len(C)


def arrhenius_slope(T, cutoff):
    beta, step = 1 / T, 0.01 / T
    g_low = log_conductance(1 / (beta - step), cutoff)[0]
    g_high = log_conductance(1 / (beta + step), cutoff)[0]
    return -(g_high - g_low) / (2 * step)


# Passage time from the rate equations against the conductance bounds.
T_test, cutoff = 1.0, 20.5
C, weight = network(T_test, cutoff)
laplacian = np.diag(C.sum(axis=1)) - C
alive = np.arange(len(C)) != 1
alive &= C.sum(axis=1) > 0
mean_time = np.linalg.solve(laplacian[np.ix_(alive, alive)],
                            weight[alive])[0]
log_g, total_weight, size = log_conductance(T_test, cutoff)
low, high = math.exp(-log_g), total_weight * math.exp(-log_g)
assert low * (1 - 1e-5) <= mean_time <= high * (1 + 1e-5)
print(f"classes kept below {cutoff} J: {size}")
print(f"T = {T_test} J: mean passage time = {mean_time:.4e}")
print(f"  conductance bounds: {low:.4e} to {high:.4e}")

print("T (J), ln(passage time), Arrhenius slope (J):")
slopes = {}
for T in (0.25, 0.10, 0.05):
    log_g, total_weight, size = log_conductance(T, cutoff)
    assert total_weight - 1 < 1e-6   # bounds on the time then coincide
    slopes[T] = arrhenius_slope(T, cutoff)
    print(f"  {T:.2f}  {-log_g:.4f}  {slopes[T]:.5f}")
assert abs(slopes[0.05] - gamma) < 0.005
assert abs(slopes[0.10] - gamma) < 0.1
shift = abs(arrhenius_slope(0.25, 18.5) - slopes[0.25])
assert shift < 0.01
print(f"slope shift at T = 0.25 J, cutoff 18.5 to 20.5 J: {shift:.1e} J")
print("checks complete")
```

Running it gives:

```
J = 1.0  h = 0.6 (units of J)
2J/h = 3.3333, critical length lc = 4 sites
field range with this lc: 0.5000 to 0.6667 J
n, least walls, lowest energy (J):
   1   4  6.80
   2   6  9.60
   3   8  12.40
   4   8  11.20
   5  10  14.00
   6  10  12.80
   7  12  15.60
   8  12  14.40
   9  12  13.20
  10  14  16.00
  11  14  14.80
  12  14  13.60
  13  16  16.40
  14  16  15.20
  15  16  14.00
  16  16  12.80
  17  18  15.60
critical droplet: n = 13, walls = 16
barrier Gamma = 16.4000 J
square side, removal cost (J), new-row cost (J):
  2  1.20  2.80
  3  2.40  2.80
  4  3.60  2.80
  5  4.80  2.80
continuous square droplet barrier = 13.3333 J
4x4 cell: empty and full join at Gamma, not below it: True
classes kept below 20.5 J: 489
T = 1.0 J: mean passage time = 1.4434e+06
  conductance bounds: 1.4150e+06 to 1.4435e+06
T (J), ln(passage time), Arrhenius slope (J):
  0.25  63.4876  16.36941
  0.10  161.7792  16.39486
  0.05  325.7666  16.39991
slope shift at T = 0.25 J, cutoff 18.5 to 20.5 J: 1.1e-03 J
checks complete
```
